# Separating Pupil Tilt from Primary Coma with Three-Beam Grating Shifts: a program that tests the result

```python
"""
Result under test: for coherent on-axis three-beam imaging of a symmetric grating,
    shift = -(wavelength/NA) * (tilt + coma*q),   q = 3*rho**2 - 2,
    rho = wavelength/(pitch*NA),
so several pitches give tilt and coma by linear least squares, one pitch does not.
tilt, coma: unnormalised Fringe Zernike coefficients in waves of
    X and (3 r^2 - 2) X, with X, Y the pupil coordinates and r^2 = X^2 + Y^2.
Pupil factor exp(+2 pi i W). Lengths in nm. Bright mask opening centred on x = 0.
Shifts are measured on images as midpoints between threshold crossings.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

WAVELENGTH = 193.0
NA = 0.85
SCALE = WAVELENGTH / NA
PITCHES = np.array([260.0, 290.0, 330.0, 380.0, 440.0])
TILT, COMA = 0.010, 0.020
NOISE = 0.2
THRESHOLD = 0.3
ON_AXIS = np.array([[0.0, 0.0]])

# Fourier coefficients of an equal line/space mask, by quadrature
ORDERS = range(-3, 4)
MASK = {m: quad(lambda v, m=m: np.cos(2 * np.pi * m * v), -0.25, 0.25)[0]
        for m in ORDERS}


def wavefront(X, Y, coef):
    r2 = X**2 + Y**2
    return (coef.get("tilt", 0) * X
            + coef.get("coma", 0) * (3 * r2 - 2) * X
            + coef.get("coma2", 0) * (10 * r2**2 - 12 * r2 + 3) * X
            + coef.get("trefoil", 0) * (X**3 - 3 * X * Y**2)
            + coef.get("spherical", 0) * (6 * r2**2 - 6 * r2 + 1))


def image(x, pitch, coef, defocus=0.0, source=ON_AXIS, tm=False):
    """Intensity relative to clear field, averaged over source points."""
    x = np.atleast_1d(x)
    field_main = np.zeros((len(source), len(x)), complex)
    field_z = np.zeros_like(field_main)
    for m in ORDERS:
        X = source[:, 0] + m * SCALE / pitch
        Y = source[:, 1]
        r2 = X**2 + Y**2
        inside = r2 <= 1.0
        path = defocus / WAVELENGTH * (np.sqrt(1 - NA**2 * np.minimum(r2, 1)) - 1)
        amp = MASK[m] * inside * np.exp(2j * np.pi * (wavefront(X, Y, coef) + path))
        wave = np.exp(2j * np.pi * m * x / pitch)
        if tm:
            sine = np.where(inside, NA * X, 0.0)
            field_main += (amp * np.sqrt(1 - sine**2))[:, None] * wave
            field_z += (amp * sine)[:, None] * wave
        else:
            field_main += amp[:, None] * wave
    return np.mean(np.abs(field_main)**2 + np.abs(field_z)**2, axis=0)


def measured_shift(pitch, coef, threshold=THRESHOLD, **options):
    grid = np.linspace(-pitch / 2, pitch / 2, 100, endpoint=False)
    peak = grid[np.argmax(image(grid, pitch, coef, **options))]

    def excess(x):
        return image(x, pitch, coef, **options)[0] - threshold
    left = brentq(excess, peak - 0.4 * pitch, peak, xtol=1e-11)
    right = brentq(excess, peak, peak + 0.4 * pitch, xtol=1e-11)
    return 0.5 * (left + right)


def q_of(pitch):
    return 3 * (SCALE / np.asarray(pitch))**2 - 2


def formula_shift(pitch, tilt, coma):
    return -SCALE * (tilt + coma * q_of(pitch))


def fit(pitches, shifts):
    q = q_of(pitches)
    design = -SCALE * np.column_stack([np.ones_like(q), q])
    return np.linalg.lstsq(design, shifts, rcond=None)[0]


def all_shifts(coef, **options):
    return np.array([measured_shift(p, coef, **options) for p in PITCHES])


def disk(sigma, rings, spokes):
    r = sigma * np.sqrt((np.arange(rings) + 0.5) / rings)
    a = 2 * np.pi * (np.arange(spokes) + 0.5) / spokes
    return np.column_stack([np.outer(r, np.cos(a)).ravel(),
                            np.outer(r, np.sin(a)).ravel()])


true = {"tilt": TILT, "coma": COMA}
truth = np.array([TILT, COMA])
rho = SCALE / PITCHES
q = q_of(PITCHES)
assert np.all(rho < 1) and np.all(2 * rho > 1)

# Shift law on images: several thresholds, large aberration, even phase, TM light
clean = all_shifts(true)
assert np.allclose(clean, formula_shift(PITCHES, TILT, COMA), atol=1e-7)
large = {"tilt": 0.10, "coma": 0.15}
assert np.allclose(all_shifts(large), formula_shift(PITCHES, 0.10, 0.15), atol=1e-7)
even = dict(true, spherical=0.03)
for level in (0.3, 0.45, 0.6):
    for tm in (False, True):
        got = all_shifts(even, threshold=level, defocus=50.0, tm=tm)
        assert np.allclose(got, clean, atol=1e-7)

# Half a wave of even phase reverses contrast: bright line moves by half a pitch
single = 330.0
half_wave_focus = WAVELENGTH / 2 / (1 - np.sqrt(1 - (WAVELENGTH / single)**2))
moved = measured_shift(single, true, defocus=half_wave_focus)
jump = (moved - formula_shift(single, TILT, COMA)) % single
assert abs(jump - single / 2) < 1e-6

# Recovery from several pitches, and from two by the difference formula
assert np.allclose(fit(PITCHES, clean), truth, atol=1e-9)
coma_two = -(clean[0] - clean[-1]) / (SCALE * (q[0] - q[-1]))
assert abs(coma_two - COMA) < 1e-9

# One pitch: a different coefficient pair gives the same image at every focus
q_single = float(q_of(single))
other = {"tilt": TILT + COMA * q_single, "coma": 0.0}
xs = np.linspace(-0.5, 0.5, 64, endpoint=False)
same_image = max(np.max(np.abs(image(xs * single, single, true, defocus=z)
                               - image(xs * single, single, other, defocus=z)))
                 for z in (-60.0, 0.0, 60.0))
assert same_image < 1e-12
split_260 = measured_shift(260.0, other) - measured_shift(260.0, true)
assert abs(split_260) > 1.0


def image_stack(pitches, pair):
    coef = {"tilt": pair[0], "coma": pair[1]}
    return np.concatenate([image(xs * p, p, coef, defocus=z)
                           for p in pitches for z in (-60.0, 0.0, 60.0)])


def singular_ratio(pitches, step=1e-4):
    columns = [(image_stack(pitches, truth + step * e)
                - image_stack(pitches, truth - step * e)) / (2 * step)
               for e in np.eye(2)]
    s = np.linalg.svd(np.column_stack(columns), compute_uv=False)
    return s[1] / s[0]


ratio_one, ratio_all = singular_ratio([single]), singular_ratio(PITCHES)
assert ratio_one < 1e-6 and ratio_all > 0.1
minimum_norm = fit(np.array([single]), np.array([measured_shift(single, true)]))

# Pitch at which coma causes no shift
blind_pitch = SCALE / np.sqrt(2 / 3)
assert abs(measured_shift(blind_pitch, {"coma": COMA})) < 1e-7

# Noise propagation: closed forms against Monte Carlo
rng = np.random.default_rng(7)


def predicted_sd(pitches):
    qq = q_of(pitches)
    spread = np.sum((qq - qq.mean())**2)
    return NOISE / SCALE * np.array([np.sqrt(1 / len(qq) + qq.mean()**2 / spread),
                                     1 / np.sqrt(spread)])


close_pair = np.array([330.0, 340.0])
for chosen in (PITCHES, close_pair):
    base = formula_shift(chosen, TILT, COMA)
    draws = base[:, None] + rng.normal(0, NOISE, (len(chosen), 40000))
    assert np.allclose(fit(chosen, draws).std(axis=1), predicted_sd(chosen), rtol=0.02)
sd, sd_close = predicted_sd(PITCHES), predicted_sd(close_pair)

# One simulated data set, fitted by centred sums and by the matrix routine
data = np.round(clean + rng.normal(0, NOISE, len(PITCHES)), 2)
S_qq = np.sum((q - q.mean())**2)
S_qd = np.sum((q - q.mean()) * (data - data.mean()))
coma_fit = -S_qd / (SCALE * S_qq)
tilt_fit = -data.mean() / SCALE - coma_fit * q.mean()
assert np.allclose([tilt_fit, coma_fit], fit(PITCHES, data), atol=1e-12)
assert np.all(np.abs(np.array([tilt_fit, coma_fit]) - truth) < 4 * sd)
residual = data - formula_shift(PITCHES, tilt_fit, coma_fit)

# Neglected effects: change of the fitted pair
EXTRA = 0.005


def bias_and_residual(coef, **options):
    s = all_shifts(coef, **options)
    pair = fit(PITCHES, s)
    misfit = s - formula_shift(PITCHES, *pair)
    return pair - truth, np.sqrt(np.mean(misfit**2))


b_trefoil, r_trefoil = bias_and_residual(dict(true, trefoil=EXTRA))
assert np.allclose(b_trefoil, [2 * EXTRA / 3, EXTRA / 3], atol=1e-9)
assert r_trefoil < 1e-7
b_coma2, r_coma2 = bias_and_residual(dict(true, coma2=EXTRA))
b_s1, r_s1 = bias_and_residual(true, source=disk(0.1, 10, 32))
source_rule = 3 * 0.1**2 * COMA
assert abs(b_s1[0] / source_rule - 1) < 0.05
assert abs(b_s1[1]) < 0.05 * source_rule
b_s2, r_s2 = bias_and_residual(true, source=disk(0.2, 40, 64))
b_tele, r_tele = bias_and_residual(true, defocus=50.0,
                                   source=np.array([[0.01, 0.0]]))
b_offset = fit(PITCHES, clean + 1.0) - truth
assert np.allclose(b_offset, [-1 / SCALE, 0], atol=1e-9)


def show_bias(label, b, r):
    print(f"{label}: tilt {1e3*b[0]:+.2f}, coma {1e3*b[1]:+.2f} mwave; "
          f"rms misfit {r:.3f} nm")


print(f"wavelength {WAVELENGTH:.0f} nm, NA {NA:.2f}, wavelength/NA {SCALE:.2f} nm")
print(f"mask orders c0 {MASK[0]:.4f}, c1 {MASK[1]:.4f}; threshold {THRESHOLD:.1f}")
print(f"true tilt {1e3*TILT:.1f} mwave, true coma {1e3*COMA:.1f} mwave")
print(f"shift noise {NOISE:.1f} nm (one standard deviation)")
print("pitch/nm  rho     q        shift/nm  noisy shift/nm  residual/nm")
for row in zip(PITCHES, rho, q, clean, data, residual):
    print("%5.0f    %.4f  %+.4f  %+.3f    %+.2f          %+.3f" % row)
print(f"mean q {q.mean():+.4f}, mean noisy shift {data.mean():+.3f} nm")
print(f"S_qq {S_qq:.4f}, S_qshift {S_qd:+.4f} nm")
print(f"fitted tilt {1e3*tilt_fit:.2f} mwave = {tilt_fit*WAVELENGTH:.3f} nm path")
print(f"fitted coma {1e3*coma_fit:.2f} mwave = {coma_fit*WAVELENGTH:.3f} nm path")
print(f"predicted sd: tilt {1e3*sd[0]:.2f}, coma {1e3*sd[1]:.2f} mwave")
print(f"noise-free coma from 260 and 440 nm only: {1e3*coma_two:.3f} mwave")
print(f"sd for pitches 330 and 340 nm only: tilt {1e3*sd_close[0]:.1f}, "
      f"coma {1e3*sd_close[1]:.1f} mwave")
print(f"single pitch {single:.0f} nm: equivalent pair tilt {1e3*other['tilt']:.3f}, "
      f"coma {1e3*other['coma']:.1f} mwave")
print(f"largest image difference of the two pairs there: {same_image:.1e}")
print(f"shift difference of the two pairs at 260 nm: {split_260:+.3f} nm")
print(f"minimum-norm answer at 330 nm: tilt {1e3*minimum_norm[0]:.2f}, "
      f"coma {1e3*minimum_norm[1]:.2f} mwave")
print(f"image Jacobian singular-value ratio: one pitch {ratio_one:.1e}, "
      f"five pitches {ratio_all:.3f}")
print(f"pitch where coma gives no shift: {blind_pitch:.1f} nm")
print(f"defocus reversing contrast at 330 nm: {half_wave_focus:.0f} nm; "
      f"line moves {jump:.1f} nm")
print("Changes of the noise-free fit by neglected effects:")
show_bias("x-trefoil 5 mwave", b_trefoil, r_trefoil)
show_bias("secondary x-coma 5 mwave", b_coma2, r_coma2)
show_bias("disk source sigma 0.1", b_s1, r_s1)
print(f"small-source rule for sigma 0.1: tilt {1e3*source_rule:+.2f} mwave")
show_bias("disk source sigma 0.2 (clipped at 260 nm)", b_s2, r_s2)
show_bias("source off centre 0.01, defocus 50 nm", b_tele, r_tele)
print(f"common offset +1 nm: tilt {1e3*b_offset[0]:+.2f} mwave")
print("verified")
```

It prints:

```
wavelength 193 nm, NA 0.85, wavelength/NA 227.06 nm
mask orders c0 0.5000, c1 0.3183; threshold 0.3
true tilt 10.0 mwave, true coma 20.0 mwave
shift noise 0.2 nm (one standard deviation)
pitch/nm  rho     q        shift/nm  noisy shift/nm  residual/nm
  260    0.8733  +0.2880  -3.578    -3.47          -0.003
  290    0.7830  -0.1609  -1.540    -1.50          -0.034
  330    0.6881  -0.5797  +0.362    +0.51          +0.108
  380    0.5975  -0.9289  +1.948    +1.86          -0.099
  440    0.5160  -1.2011  +3.184    +3.20          +0.028
mean q -0.5165, mean noisy shift +0.120 nm
S_qq 1.4164, S_qshift -6.3149 nm
fitted tilt 9.61 mwave = 1.856 nm path
fitted coma 19.64 mwave = 3.790 nm path
predicted sd: tilt 0.55, coma 0.74 mwave
noise-free coma from 260 and 440 nm only: 20.000 mwave
sd for pitches 330 and 340 nm only: tilt 9.4, coma 15.1 mwave
single pitch 330 nm: equivalent pair tilt -1.595, coma 0.0 mwave
largest image difference of the two pairs there: 3.3e-16
shift difference of the two pairs at 260 nm: +3.940 nm
minimum-norm answer at 330 nm: tilt -1.19, coma 0.69 mwave
image Jacobian singular-value ratio: one pitch 1.2e-08, five pitches 0.446
pitch where coma gives no shift: 278.1 nm
defocus reversing contrast at 330 nm: 511 nm; line moves 165.0 nm
Changes of the noise-free fit by neglected effects:
x-trefoil 5 mwave: tilt +3.33, coma +1.67 mwave; rms misfit 0.000 nm
secondary x-coma 5 mwave: tilt -2.33, coma -2.83 mwave; rms misfit 0.288 nm
disk source sigma 0.1: tilt +0.60, coma -0.00 mwave; rms misfit 0.000 nm
small-source rule for sigma 0.1: tilt +0.60 mwave
disk source sigma 0.2 (clipped at 260 nm): tilt +0.40, coma -2.30 mwave; rms misfit 0.241 nm
source off centre 0.01, defocus 50 nm: tilt -2.60, coma -0.47 mwave; rms misfit 0.007 nm
common offset +1 nm: tilt -4.40 mwave
verified
```
